# The Temperature That Maximizes a Blackbody's In-Band Fraction at 13.5 nm: a program that tests the result

```python
"""Blackbody fraction in a fixed relative band, maximized over temperature.

Result under test: for a band of full relative width delta centred on
wavelength lam0, the fraction of the total radiated power is greatest at
    x = h c / (lam0 k T) = x_star = 4 + W0(-4 exp(-4)),
and its value there is (15/pi^4) x_star^3 (4 - x_star) delta for small delta.
Symbols: lam = wavelength (m), kT = thermal energy (eV), g(x) = x^4/(e^x-1).
The direct side integrates the Planck law in SI units numerically.
"""
import numpy as np
from scipy.constants import h, c, k, e, sigma
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw


# ---------- direct side: Planck law and quadrature ----------
def planck_exitance(lam, kT):
    """Spectral exitance per unit wavelength, W/m^3."""
    return 2*np.pi*h*c**2/lam**5/np.expm1(h*c/(lam*kT*e))


def total_exitance(kT):
    """Integral over all wavelengths, using t = ln(lam/scale)."""
    scale = h*c/(kT*e)

    def integrand(t):
        lam = scale*np.exp(t)
        return lam*planck_exitance(lam, kT)
    return quad(integrand, -5, 12, epsabs=0, epsrel=1e-11, limit=300)[0]


def band_exitance(kT, lam0, delta):
    return quad(planck_exitance, lam0*(1-delta/2), lam0*(1+delta/2),
                args=(kT,), epsabs=0, epsrel=1e-11)[0]


def fraction(kT, lam0, delta):
    return band_exitance(kT, lam0, delta)/total_exitance(kT)


def best_kT_direct(lam0, delta):
    res = minimize_scalar(lambda q: -fraction(q, lam0, delta),
                          bounds=(5, 150), method="bounded",
                          options={"xatol": 1e-7})
    return res.x, -res.fun


# ---------- derived formulas ----------
def stationary_x(n):
    """Nonzero root of x = n (1 - exp(-x))."""
    return n + lambertw(-n*np.exp(-n)).real


def g(x):
    return x**4/np.expm1(x)


def best_kT_edges(lam0, delta):
    """Optimum for finite width: g equal at both band edges."""
    def mismatch(kT):
        x0 = h*c/(lam0*kT*e)
        return g(x0/(1-delta/2)) - g(x0/(1+delta/2))
    centre = h*c/(lam0*e)/stationary_x(4)
    return brentq(mismatch, 0.7*centre, 1.5*centre, xtol=1e-12)


lam0, delta = 13.5e-9, 0.02
photon = h*c/(lam0*e)
x_star = stationary_x(4)
kT_star = photon/x_star
height = 15/np.pi**4*x_star**3*(4-x_star)
F_formula = height*delta

# Total power: quadrature against the Stefan-Boltzmann law and series
total = total_exitance(kT_star)
T_star = kT_star*e/k
assert abs(total/(sigma*T_star**4)-1) < 1e-8
n = np.arange(1, 20001, dtype=float)
planck_integral = quad(lambda x: x**3/np.expm1(x), 0, 100,
                       epsabs=1e-12, limit=300)[0]
assert abs(6*np.sum(n**-4)-planck_integral) < 1e-9
assert abs(planck_integral-np.pi**4/15) < 1e-9

# Position and height of the maximum from direct maximization
kT_direct, F_direct = best_kT_direct(lam0, delta)
assert abs(kT_direct/kT_star-1) < 3e-4   # finite width shifts it slightly
assert abs(F_direct/F_formula-1) < 1e-4

# One maximum only, while the in-band power itself keeps rising
grid = np.geomspace(5, 200, 60)
F_grid = np.array([fraction(q, lam0, delta) for q in grid])
M_grid = np.array([band_exitance(q, lam0, delta) for q in grid])
assert np.all(np.diff(F_grid[grid < kT_star]) > 0)
assert np.all(np.diff(F_grid[grid > kT_star]) < 0)
assert np.all(np.diff(M_grid) > 0)

# Local temperature exponent of the in-band power, at and off the optimum
step = 1e-3


def exponent(kT):
    up = band_exitance(kT*np.exp(step), lam0, delta)
    down = band_exitance(kT*np.exp(-step), lam0, delta)
    return np.log(up/down)/(2*step)


exponent_star = exponent(kT_star)
assert abs(exponent_star-4) < 2e-3
for q in (12.0, 50.0):
    xq = photon/q
    assert abs(exponent(q)-xq/(1-np.exp(-xq))) < 3e-3

# Curvature of ln F against ln T
s = 0.02
logs = [np.log(fraction(kT_star*np.exp(j*s), lam0, delta))
        for j in (-1, 0, 1)]
curvature = (logs[0]-2*logs[1]+logs[2])/s**2
assert abs(curvature+4*(x_star-3)) < 0.01

# Finite width: correction to the height, and edge condition for wide band
wide = 0.1
coef_direct = (fraction(kT_star, lam0, wide)/(height*wide)-1)/wide**2
coef_formula = (7-2*x_star)/12
assert abs(coef_direct/coef_formula-1) < 0.03
kT_wide, _ = best_kT_direct(lam0, 0.4)
assert abs(kT_wide/best_kT_edges(lam0, 0.4)-1) < 1e-4
assert abs(kT_wide/kT_star-1) > 0.01     # the shift is really resolved
shift = best_kT_edges(lam0, delta)-kT_star

# Universality: another wavelength has the same greatest fraction
lam_b = 6.7e-9
kT_b, F_b = best_kT_direct(lam_b, delta)
assert abs(F_b/F_direct-1) < 1e-7
assert abs(kT_b*lam_b/(kT_direct*lam0)-1) < 1e-4


# Peaks of the spectrum per unit wavelength and per unit frequency
def peak_x(power):
    """Maximize lam^power * M_lam over wavelength at kT = 20 eV."""
    def negative(x):
        lam = h*c/(x*20*e)
        return -(lam/lam0)**power*planck_exitance(lam, 20)
    return minimize_scalar(negative, bounds=(1, 10), method="bounded",
                           options={"xatol": 1e-9}).x


x_wave, x_freq = peak_x(0), peak_x(2)
assert abs(x_wave-stationary_x(5)) < 1e-5
assert abs(x_freq-stationary_x(3)) < 1e-5
assert abs(peak_x(1)-x_star) < 1e-5

# Range of kT that keeps 90 percent of the greatest fraction


def excess(q):
    return fraction(q, lam0, delta)-0.9*F_direct


low = brentq(excess, 8, kT_star)
high = brentq(excess, kT_star, 80)
half_log = np.sqrt(0.1/(2*(x_star-3)))
low_q, high_q = kT_star*np.exp(-half_log), kT_star*np.exp(half_log)
assert abs(low_q/low-1) < 0.05 and abs(high_q/high-1) < 0.05

# ---------- printed numbers ----------
GW = 1e-13   # W/m^2 to GW/cm^2
band = band_exitance(kT_star, lam0, delta)
print(f"wavelength: {lam0*1e9:.1f} nm")
print(f"full relative bandwidth: {100*delta:.1f} %")
print(f"photon energy: {photon:.3f} eV")
print(f"x_star: {x_star:.5f}")
print(f"g(x_star): {g(x_star):.5f}")
print(f"fraction per unit relative bandwidth: {height:.5f}")
print(f"best kT, narrow-band formula: {kT_star:.3f} eV")
print(f"best kT, direct maximization: {kT_direct:.3f} eV")
print(f"best temperature: {T_star:.4e} K")
print(f"greatest fraction, formula: {100*F_formula:.4f} %")
print(f"greatest fraction, direct: {100*F_direct:.4f} %")
print(f"shift of best kT by finite width: {shift:.5f} eV")
print(f"width coefficient, formula: {coef_formula:.4f}")
print(f"width coefficient, direct at 10 % width: {coef_direct:.4f}")
print(f"relative width correction at 2 %: {coef_formula*delta**2:.2e}")
print(f"total exitance at best kT: {total*GW:.2f} GW/cm^2")
print(f"in-band exitance at best kT: {band*GW:.4f} GW/cm^2")
print(f"in-band exponent at best kT: {exponent_star:.3f}")
print(f"curvature of ln F, formula: {-4*(x_star-3):.4f}")
print(f"curvature of ln F, direct: {curvature:.4f}")
print("kT (eV) | fraction (%) | in-band exitance (GW/cm^2)")
for q in (10, 15, 20, 25, 30, 40, 60):
    print(f"{q:3d} | {100*fraction(q, lam0, delta):.3f} | "
          f"{band_exitance(q, lam0, delta)*GW:.4f}")
print(f"90 % range of kT, direct: {low:.2f} to {high:.2f} eV")
print(f"90 % range of kT, quadratic: {low_q:.2f} to {high_q:.2f} eV")
for label, xp in (("wavelength", x_wave), ("frequency", x_freq)):
    q = photon/xp
    print(f"peak per unit {label} at 13.5 nm: x = {xp:.4f}, "
          f"kT = {q:.2f} eV, fraction = {100*fraction(q, lam0, delta):.3f} %")
print(f"at {lam_b*1e9:.1f} nm: best kT = {kT_b:.2f} eV, "
      f"fraction = {100*F_b:.4f} %")
print("tests ok")
```

Output:

```
wavelength: 13.5 nm
full relative bandwidth: 2.0 %
photon energy: 91.840 eV
x_star: 3.92069
g(x_star): 4.77984
fraction per unit relative bandwidth: 0.73605
best kT, narrow-band formula: 23.424 eV
best kT, direct maximization: 23.426 eV
best temperature: 2.7183e+05 K
greatest fraction, formula: 1.4721 %
greatest fraction, direct: 1.4721 %
shift of best kT by finite width: 0.00163 eV
width coefficient, formula: -0.0701
width coefficient, direct at 10 % width: -0.0707
relative width correction at 2 %: -2.80e-05
total exitance at best kT: 30.96 GW/cm^2
in-band exitance at best kT: 0.4557 GW/cm^2
in-band exponent at best kT: 4.000
curvature of ln F, formula: -3.6828
curvature of ln F, direct: -3.6827
kT (eV) | fraction (%) | in-band exitance (GW/cm^2)
 10 | 0.225 | 0.0023
 15 | 0.951 | 0.0495
 20 | 1.402 | 0.2306
 25 | 1.461 | 0.5868
 30 | 1.329 | 1.1069
 40 | 0.958 | 2.5221
 60 | 0.467 | 6.2229
90 % range of kT, direct: 18.64 to 30.12 eV
90 % range of kT, quadratic: 18.56 to 29.57 eV
peak per unit wavelength at 13.5 nm: x = 4.9651, kT = 18.50 eV, fraction = 1.315 %
peak per unit frequency at 13.5 nm: x = 2.8214, kT = 32.55 eV, fraction = 1.235 %
at 6.7 nm: best kT = 47.20 eV, fraction = 1.4721 %
tests ok
```
